# Why platinum delays NiSi2 nucleation: the entropy cost of a Pt-free nucleus

**Question.** A thin NiSi film on silicon can lower its free energy by reacting further to NiSi2. Platinum dissolves in NiSi but hardly at all in NiSi2. Why does a few per cent of it delay the disilicide so strongly, when the entropy of mixing involved is so small?

## The mechanism: a nucleus must be cleared of platinum

The reaction is

$$\mathrm{NiSi}+\mathrm{Si}\rightarrow\mathrm{NiSi_2}.$$

Let $g_0>0$ be the free energy it releases per Ni atom without platinum. The substrate supplies pure silicon in excess, so the chemical potential of silicon is fixed. In the alloy $\mathrm{Ni}_{1-x}\mathrm{Pt}_x\mathrm{Si}$ a fraction $x$ of the metal sites holds Pt. Take these atoms to be randomly distributed, with no preference for particular neighbours (ideal mixing).

A nucleus of NiSi2 containing $n$ Ni atoms has to come from $n$ metal sites without Pt. Suppose the film has $N$ metal sites and $P=xN$ Pt atoms. There are $\binom{N}{P}$ arrangements in all, and $\binom{N-n}{P}$ of them leave $n$ chosen sites free of Pt. The probability of finding those sites free is

$$p_n=\frac{\binom{N-n}{P}}{\binom{N}{P}}=\prod_{i=0}^{n-1}\frac{N-P-i}{N-i}\;\longrightarrow\;(1-x)^n ,$$

where the limit is that of a large film, $N\to\infty$ at fixed $n$ and $x$, because each of the $n$ factors then tends to $(N-P)/N=1-x$. The Pt atoms are not destroyed. They are confined to the other $N-n$ sites, and the entropy changes by

$$\Delta S=k\ln p_n=n\,k\ln(1-x)<0 .$$

This is the mixing entropy that the nucleus loses. It costs a free energy $-T\Delta S=-n\,kT\ln(1-x)$, so the free energy released per Ni atom, the driving force, falls to

$$D=g_0+kT\ln(1-x). \tag{1}$$

The chemical potential gives the same result. The mixing free energy of $n_1$ Ni and $n_2$ Pt atoms is

$$G_{\rm mix}=kT\left[n_1\ln\frac{n_1}{n_1+n_2}+n_2\ln\frac{n_2}{n_1+n_2}\right].$$

Differentiating with respect to $n_1$ gives

$$\frac{\partial G_{\rm mix}}{\partial n_1}=kT\left[\ln(1-x)+1-\frac{n_1}{n_1+n_2}-\frac{n_2}{n_1+n_2}\right]=kT\ln(1-x).$$

Dilution by Pt has lowered the free energy of NiSi in the solution. The reactant is more stable than before, while the pure product is unchanged.

## Why both solubilities matter

If Pt could enter NiSi2 as easily as NiSi, no site would need clearing. To show this, let a nucleus have Pt fraction $y$, and let $E$ be the extra free energy, apart from mixing entropy, of converting a Pt site instead of a Ni site. Per metal atom, the matrix supplies $(1-y)kT\ln(1-x)+y\,kT\ln x$, and the nucleus has its own mixing free energy $kT[y\ln y+(1-y)\ln(1-y)]$. The release is therefore

$$D(y)=g_0-yE-kT\left[y\ln\frac{y}{x}+(1-y)\ln\frac{1-y}{1-x}\right].$$

Setting the derivative to zero gives

$$-E-kT\left[\ln\frac{y}{x}-\ln\frac{1-y}{1-x}\right]=0
\quad\Rightarrow\quad
\frac{y}{1-y}=\frac{x}{1-x}\,e^{-E/kT}.$$

The second derivative, $-kT[1/y+1/(1-y)]$, is negative, so this is a maximum. With $z=(1-x)+x\,e^{-E/kT}$, the solution is

$$y=\frac{x\,e^{-E/kT}}{z},\qquad 1-y=\frac{1-x}{z}.$$

Hence $\ln(y/x)=-E/kT-\ln z$ and $\ln[(1-y)/(1-x)]=-\ln z$. The square bracket in $D(y)$ becomes $-yE/kT-\ln z$, the terms in $yE$ cancel, and

$$D=g_0+kT\ln\left[(1-x)+x\,e^{-E/kT}\right]. \tag{2}$$

For $E=0$ the logarithm vanishes and there is no loss. For $E\gg kT$ equation (1) returns. For $E<0$, an element that prefers the disilicide, the driving force rises. Solubility in NiSi matters as well: $x$ counts dissolved Pt, and Pt already separated as PtSi grains would contribute nothing to this entropy term.

## How much of the mixing entropy is lost

The statement that "the mixing entropy is lost" needs care. Per metal atom, in units of $k$, the whole mixing entropy is

$$s(x)=-x\ln x-(1-x)\ln(1-x).$$

A small nucleus does not remove all of it, because the expelled Pt stays mixed with the remaining NiSi. If a fraction $f$ of all metal sites has converted, the remaining fraction $m=1-f$ has Pt fraction $x/m$. The mean free-energy loss per converted Ni atom is

$$L(f)=kT\,\frac{s(x)-m\,s(x/m)}{f}. \tag{3}$$

To find the cost of the next atom, write

$$m\,s(x/m)=-x\ln\frac{x}{m}-(m-x)\ln\frac{m-x}{m}$$

and differentiate:

$$\frac{d}{dm}\left[m\,s(x/m)\right]=\frac{x}{m}-\ln\frac{m-x}{m}-1+\frac{m-x}{m}=-\ln\left(1-\frac{x}{m}\right).$$

The next Ni atom thus costs $-kT\ln(1-x/m)$. This starts at the value in (1) and grows as the remaining monosilicide is enriched. At complete separation into NiSi2 and PtSi, $f=1-x$, and the mean loss is $kT\,s(x)/(1-x)$.

The reaction loses its driving force before that point, because the cost of the next atom grows without limit as $m\to x$, while $g_0$ is finite. Conversion stops when the monosilicide reaches the Pt fraction $x_r$ for which $g_0+kT\ln(1-x_r)=0$, so

$$x_r=1-e^{-g_0/kT}.$$

A film with $x>x_r$ from the start cannot nucleate pure NiSi2 at all in this model.

## From driving force to barrier

A nucleus also needs an interface. For a sphere of radius $r$, with volume $v$ per Ni atom and interface energy $\gamma$, the work of formation is

$$W(r)=-\frac{4\pi r^3}{3}\frac{D}{v}+4\pi r^2\gamma .$$

A nucleus on an interface or at a grain corner has another shape. As long as that shape stays fixed, its surface term still scales as $n^{2/3}$, and an effective $\gamma$ absorbs the difference; $r$ is then an equivalent radius. Setting $dW/dr=-4\pi r^2D/v+8\pi r\gamma=0$ gives $r^*=2\gamma v/D$. Inserting this,

$$W^*=-\frac{32\pi\gamma^3v^2}{3D^2}+\frac{16\pi\gamma^3v^2}{D^2}=\frac{16\pi\gamma^3v^2}{3D^2}. \tag{4}$$

The critical nucleus contains

$$n^*=\frac{4\pi r^{*3}}{3v}=\frac{32\pi\gamma^3v^2}{3D^3}=\frac{2W^*}{D}$$

Ni atoms. At fixed $\gamma$, platinum raises the barrier by the factor $(g_0/D)^2$.

The derivative of (4) shows why a small loss matters:

$$\frac{dW^*}{dD}=-\frac{2W^*}{D}=-n^* .$$

Every atom of the nucleus pays the loss, so the barrier rises by about $n^*$ times the loss per atom. Let $W_0^*$ and $n_0^*$ denote the values without Pt. The nucleation rate at fixed temperature falls by the delay factor

$$R=\exp\left[\frac{W^*(x)-W_0^*}{kT}\right]\approx(1-x)^{-n_0^*}. \tag{5}$$

The approximate form keeps only the first order of the barrier change in the loss per atom, and the first term it omits from the exponent is $3n_0^*\delta^2/(2g_0kT)$, with $\delta=-kT\ln(1-x)$. Because $n_0^*$ is large, this term can approach one even when $\delta$ is a small fraction of $g_0$. It is the inverse of the probability that $n_0^*$ random metal sites hold no Pt. It is a lower bound on $R$: with Pt, the work at size $n_0^*$ is $W_0^*-n_0^*kT\ln(1-x)$, and the new barrier, being the maximum over all sizes, cannot lie below it. Likewise, at the new critical size $n^*$ the Pt-free part of the work cannot exceed $W_0^*$, so $R\le(1-x)^{-n^*}$.

Equation (5) leaves out the prefactor of the rate. In steady state the inverse rate is proportional to $\sum_n n^{-2/3}e^{W(n)/kT}$, if atoms attach in proportion to the surface area. With $u=r/r^*$, the work near its top is $W^*[1-3(u-1)^2]$. Since $n^{-2/3}dn\propto r^*du$, the prefactor scales as $r^*\sqrt{kT/W^*}$. Here $r^*\propto1/D$ and $1/\sqrt{W^*}\propto D$, so $D$ cancels at fixed temperature and fixed attachment coefficient, to leading order in $kT/W^*$.

## Numbers for a film with 5% platinum

Take $T_0=1050$ K, so $kT_0=0.0905$ eV, and the rough model values $g_0=0.050$ eV per Ni, $\gamma=0.60$ eV/nm² and $v=0.0395$ nm³. Without Pt,

$$W_0^*=\frac{16\pi(0.60)^3(0.0395)^2}{3(0.050)^2}\ \text{eV}=2.26\ \text{eV},\qquad n_0^*=\frac{2(2.26)}{0.050}\approx90 .$$

With $x=0.05$, the loss per Ni atom is $0.0905\times0.0513=0.00464$ eV. The driving force becomes $D=0.0454$ eV, a fall of 9.3%. The barrier becomes

$$W^*=2.259\ \text{eV}\times\left(\frac{0.05000}{0.04536}\right)^2=2.745\ \text{eV},$$

or 22% higher. The exponent grows from 24.96 to 30.33, and $R=e^{5.37}\approx215$. Summing the inverse rate explicitly over cluster sizes from 1 to 5000 gives 214.6, against 214.8 from the exponential alone.

The counting picture explains the size of this factor. With the less rounded value $n_0^*=90.3$, that many random metal sites hold 4.5 Pt atoms on average, and the chance that they hold none is $0.95^{90.3}=0.0097$. Its inverse, 103, is the lower bound. The critical nucleus grows to 121 Ni atoms, for which the upper bound is $0.95^{-121}\approx500$.

The effect is strongly nonlinear in composition. At the same temperature, 2% Pt gives a delay factor of 7, and 10% Pt gives $5\times10^5$ with a barrier of 3.45 eV.

Full separation would give a different answer. For 5% Pt, $s=0.1985$ per metal atom, or 0.2090 per Ni atom after division by 0.95. The loss would be 0.0189 eV, four times that of the nucleus, and the barrier would rise by a factor of 2.59 instead of 1.22. That estimate charges the first nucleus for unmixing the whole film. In a closed film whose monosilicide stays homogeneous, conversion at 1050 K would stop at $x_r=0.42$, with 88% of the metal sites converted.

## The temperature needed to recover the rate

Atoms must also move to the nucleus, with an activation energy $Q$, taken here as 2.0 eV with and without Pt. The anneal temperature that restores the original exponent obeys

$$\frac{W^*(x,T)+Q}{kT}=\frac{W_0^*+Q}{kT_0}=\frac{4.26}{0.0905}=47.1 .$$

If the barrier stayed at its 1050 K value of 2.745 eV, this would give $1050\times4.745/4.26\approx1170$ K. The free-energy cost of the lost entropy is proportional to temperature, however, and raises the barrier further. The full solution is 1188 K (915 °C), a shift of 138 K. The prefactor found above varies as $\sqrt T$, which changes the rate by only about 6% over this interval.

The shift depends on poorly known inputs. With $\gamma$ readjusted to keep $W_0^*$ fixed, $g_0=0.04$ eV gives 191 K and $g_0=0.06$ eV gives 109 K. If $g_0$ equals 0.05 eV at 1050 K but changes with temperature at $-0.1k$ or $+0.1k$, the shift is 209 K or 107 K. The two largest shifts lead to about 970 and 985 °C, where the Pt-free silicides begin to melt (roughly 965 to 990 °C) and a solid-state model no longer applies.

## What the entropy argument leaves out

Slight solubility in NiSi2 changes little. For $E=0.3$ eV, equation (2) gives a nucleus with 0.19% Pt and a loss of 0.00447 eV instead of 0.00464 eV, which lowers the delay factor from 215 to about 170. This holds only for $E$ of several $kT$: the delay factor is about 110 for $E=0.2$ eV and about 30 for $E=0.1$ eV.

A small departure from ideal mixing also matters little at this composition. Adding an energy $\Omega n_1n_2/(n_1+n_2)$ to the solution changes the chemical potential of NiSi by $\Omega[x-x(1-x)]=\Omega x^2$. For $\Omega=0.05$ eV this is 0.000125 eV, which lowers the delay factor from 215 to about 180. The effect grows with $\Omega$, and a negative $\Omega$ lengthens the delay.

Slow Pt diffusion needs more care. Suppose the expelled Pt stays within a region of twice the nucleus's metal sites. If that region holds exactly 5% Pt, then $f=0.5$ in (3), the loss rises to 0.00651 eV and the barrier to 1.32 times $W_0^*$. This barrier does not set the delay of the whole film, however. The critical nucleus then has about 137 Ni atoms, and its region of about 275 sites holds 14 Pt atoms on average, with a random spread of nearly 4; the regions with fewer Pt atoms nucleate much sooner. Averaged over these random numbers, the probability that $n$ chosen sites are free of Pt is again $(1-x)^n$, as in (1). The averaged rate is still lower than in the ideal case, because a nucleus must pass through all sizes in the same place: with random Pt confined in this way the delay factor is about 400, between the ideal 215 and the value of about 3000 for a region with exactly 5% Pt. Slower transport adds its own factor: an increase of 0.1 eV in $Q$ slows the rate threefold.

The interface energy can rival the entropy effect. Since $W^*\propto\gamma^3$, a 5% increase in $\gamma$ raises the barrier by 16% and adds a delay factor of 119; a decrease would work against the delay. Pt could change $\gamma$ through the orientation of the grains or by segregating to interfaces, so a measured delay alone does not prove that entropy is its sole cause.

Elastic strain sets a condition on the whole model. With rough volumes of 0.024 nm³ for NiSi and 0.020 nm³ for Si, the reaction contracts the solid, with a linear misfit $\varepsilon=-3.5\%$. Consider a sphere of radius $R_s$ in an isotropic solid with equal elastic constants inside and outside: bulk modulus $K$, shear modulus $\mu$, Young modulus $Y$ and Poisson ratio $\nu$. If the final strain inside is $c$, the displacement outside is $cR_s^3/r^2$. Its strains are $-2cR_s^3/r^3$ radially and $cR_s^3/r^3$ in the two other directions, so the outside energy density is $6\mu c^2R_s^6/r^6$. Integrated over the outside, this gives $6\mu c^2$ per unit nucleus volume. Adding the inside energy and minimizing over $c$,

$$w=\min_c\left[\tfrac92K(c-\varepsilon)^2+6\mu c^2\right]=\frac{18K\mu}{3K+4\mu}\,\varepsilon^2=\frac{Y\varepsilon^2}{1-\nu},$$

where the last step uses $K=Y/[3(1-2\nu)]$ and $\mu=Y/[2(1+\nu)]$. For $Y=150$ GPa and $\nu=0.25$, $wv\approx0.06$ eV per Ni, more than $g_0$. With these values a fully constrained nucleus would not form. The margin is small, since $wv$ falls below $g_0$ for $Y$ under about 120 GPa, but the strain would then still consume most of the driving force. The model requires atomic transport to relax most of the misfit, with $g_0$ understood as net of any remaining strain energy. A residual misfit of about 1% would cost as much as the Pt entropy loss.

## The real contact

Nickel silicide contacts in silicon transistors can contain roughly 5 to 10% Pt. In films some tens of nanometres thick, NiSi2 without Pt appears at very roughly 700 to 800 °C, and Pt additions of this order raise that temperature by something like 100 °C. The 5% example lies in this regime, but its parameters were chosen to represent it, so the agreement in scale is no independent confirmation. The agreement does not extend over the whole range: with the same parameters the equal-rate shift is about 240 K at 7% Pt and more than 500 K at 10% Pt, which would place the anneal above the melting range of the silicides. The values of $g_0$ and $\gamma$ are the least certain: $g_0$ is a small difference between large formation energies, and $\gamma$ includes the help of the nucleation site. Real contacts also break the assumption of uniform Pt. A site with 10% Pt instead of 5% has its delay factor raised from 215 to $5\times10^5$ at 1050 K, so the regions poorest in Pt are favoured for nucleation if their interfaces are otherwise alike. Very thin films can form epitaxial NiSi2 at much lower temperatures; the parameters used here do not describe that case. The numerical output below lists the values for each composition.

## Computed results

```
INPUTS (rough model values)
T0 = 1050 K = 777 C; kT0 = 0.09048 eV
g0 = 0.050 eV per Ni; gamma = 0.60 eV/nm2
v = 0.0395 nm3 per Ni; Q = 2.0 eV
NUCLEATION AT T0, Pt excluded from NiSi2
Pt 0 %: D = 0.05000 eV, loss = 0.00000 eV
  W* = 2.259 eV, W*/W0* = 1.000, W*/kT = 24.96
  n* = 90.3 Ni atoms, r* = 0.948 nm
  delay factor = 1; cluster sum = 1
Pt 2 %: D = 0.04817 eV, loss = 0.00183 eV
  W* = 2.433 eV, W*/W0* = 1.077, W*/kT = 26.89
  n* = 101.0 Ni atoms, r* = 0.984 nm
  delay factor = 6.893; cluster sum = 6.89
Pt 5 %: D = 0.04536 eV, loss = 0.00464 eV
  W* = 2.745 eV, W*/W0* = 1.215, W*/kT = 30.33
  n* = 121.0 Ni atoms, r* = 1.045 nm
  delay factor = 214.8; cluster sum = 214.6
Pt 10 %: D = 0.04047 eV, loss = 0.00953 eV
  W* = 3.448 eV, W*/W0* = 1.527, W*/kT = 38.11
  n* = 170.4 Ni atoms, r* = 1.171 nm
  delay factor = 5.125e+05; cluster sum = 5.114e+05
WHY A SMALL LOSS MATTERS, 5 % Pt
relative loss of driving force = 9.28 %
mean Pt count on n0* random metal sites = 4.52
chance of no Pt on n0* sites = 0.00971
first-order delay factor = 102.9
equal-rate temperature = 1188 K = 915 C
temperature shift = 138 K
NUCLEUS AGAINST FULL SEPARATION, 5 % Pt
nucleus entropy loss = 0.0513 k per Ni
mixing entropy = 0.1985 k per metal atom
full-separation loss = 0.2090 k per Ni
  = 0.01891 eV; W*/W0* would be 2.586
conversion stops at Pt fraction = 0.425 in monosilicide
converted fraction of metal sites then = 0.882
NEGLECTED EFFECTS, 5 % Pt at T0 unless stated
E = 0.3 eV: Pt in nucleus = 0.191 %
  loss becomes 0.00447 eV
mixing energy 0.05 eV: D shifts 0.000125 eV
Pt crowding, half of sites converted: loss = 0.00651 eV
  W*/W0* = 1.322
gamma +5 %: W* times 1.158
  extra delay = 119.2
Q +0.1 eV: extra delay = 3.02
g0 = 0.04 eV, same W0*: T shift = 191 K
g0 = 0.06 eV, same W0*: T shift = 109 K
dg0/dT = -0.1 k: T shift = 209 K
dg0/dT = +0.1 k: T shift = 107 K
volumes NiSi, Si = 0.024, 0.020 nm3
Young modulus = 150 GPa; Poisson ratio = 0.25
linear misfit = -3.53 %
fully constrained strain energy = 0.0615 eV per Ni
strain costing as much as Pt loss = 0.97 %
```
